# Temperature Rise for a Pi Phase Shift in a Silicon Heater Section: a program that tests the result

```python
"""
Result under test: a heated waveguide section gives a pi phase shift when
    dT_pi = wavelength / (2 * length * overlap * dn_dT),
where overlap = d(n_eff)/d(n_core), equal to 1 in the main exercise.
wavelength: vacuum wavelength (m); length: heated length (m);
dn_dT: thermo-optic coefficient of the core (1/K);
n_eff: effective index of the mode; n_core, n_clad: material indices.
For a TE slab mode, overlap = core_fraction * n_core / n_eff, with
core_fraction the part of the integral of |E|^2 that lies in the core.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

wavelength = 1550e-9
length = 200e-6
dn_dT = 1.8e-4
k0 = 2 * np.pi / wavelength


def rise_for_pi(overlap):
    return wavelength / (2 * length * overlap * dn_dT)


def propagated_field(index, steps=8192):
    """Forward wave at the section end, from E'' = -(k0*index)^2 E."""
    generator = np.array([[0.0, 1.0], [-index**2, 0.0]])
    one_step = expm(generator * k0 * length / steps)
    start = np.array([1.0, 1j * index])
    return (np.linalg.matrix_power(one_step, steps) @ start)[0]


def interferometer_power(rise, cold_index, cold_field):
    hot_field = propagated_field(cold_index + dn_dT * rise)
    return abs(hot_field + cold_field)**2 / 4


# Unit overlap: locate the dark output from numerically propagated waves.
ideal_rise = rise_for_pi(1.0)
dark_rises = []
for cold_index in (3.5, 3.0):
    cold_field = propagated_field(cold_index)
    found = minimize_scalar(
        interferometer_power, bounds=(0.0, 40.0), method="bounded",
        args=(cold_index, cold_field), options={"xatol": 1e-8})
    dark_rises.append(found.x)
    assert abs(found.x / ideal_rise - 1) < 1e-6
    assert found.fun < 1e-10
    # The output falls steadily, so this is the first dark point.
    rises = np.linspace(0.0, found.x, 25)
    powers = np.array([interferometer_power(t, cold_index, cold_field)
                       for t in rises])
    assert np.all(np.diff(powers) < 0)
    phases = k0 * length * dn_dT * rises
    assert np.max(np.abs(powers - np.cos(phases / 2)**2)) < 1e-7

# Slab modes: test the meaning and the effect of the overlap factor.
n_core = 3.5
n_clad = 1.45


def slab_mode(core_index, thickness):
    """Lowest TE mode: effective index and scaled transverse constants."""
    scale = k0 * thickness / 2
    v = scale * np.sqrt(core_index**2 - n_clad**2)

    def mismatch(u):
        return u * np.sin(u) - np.sqrt(max(v*v - u*u, 0.0)) * np.cos(u)

    u = brentq(mismatch, 0.0, min(v, np.pi / 2), xtol=1e-15)
    n_eff = np.sqrt(core_index**2 - (u / scale)**2)
    return n_eff, u, np.sqrt(v*v - u*u)


slab_rows = []
for thickness in (50e-9, 220e-9, 2000e-9):
    n_eff, u, w = slab_mode(n_core, thickness)
    inside = quad(lambda s: np.cos(u * s)**2, 0, 1)[0]
    outside = quad(lambda s: (np.cos(u) * np.exp(-w * (s - 1)))**2,
                   1, 1 + 20 / w)[0]
    core_fraction = inside / (inside + outside)
    overlap = core_fraction * n_core / n_eff

    h = 1e-4
    slope = (slab_mode(n_core + h, thickness)[0]
             - slab_mode(n_core - h, thickness)[0]) / (2 * h)
    assert abs(slope / overlap - 1) < 1e-6

    def phase_excess(rise):
        hot = slab_mode(n_core + dn_dT * rise, thickness)[0]
        return k0 * length * (hot - n_eff) - np.pi

    direct_rise = brentq(phase_excess, 0.0, 200.0)
    first_order_rise = rise_for_pi(overlap)
    # The formula is first order in the index change (about 0.01 at most),
    # so a relative difference of up to about one percent is expected.
    assert abs(direct_rise / first_order_rise - 1) < 0.02
    slab_rows.append((thickness, n_eff, core_fraction, overlap,
                      first_order_rise, direct_rise))

print(f"vacuum wavelength: {wavelength*1e9:.0f} nm")
print(f"heated length: {length*1e6:.0f} micrometre")
print(f"thermo-optic coefficient: {dn_dT:.1e} 1/K")
print(f"required index change: {wavelength/(2*length):.6f}")
print(f"temperature rise for pi, unit overlap: {ideal_rise:.3f} K")
print(f"phase shift per kelvin: {k0*length*dn_dT:.5f} rad/K")
print(f"dark output found, cold index 3.5: {dark_rises[0]:.3f} K")
print(f"dark output found, cold index 3.0: {dark_rises[1]:.3f} K")
print(f"slab core index: {n_core:.2f}, cladding index: {n_clad:.2f}")
for thickness, n_eff, fraction, overlap, linear, direct in slab_rows:
    print(f"slab thickness: {thickness*1e9:.0f} nm")
    print(f"  effective index: {n_eff:.4f}")
    print(f"  core fraction of |E|^2: {fraction:.4f}")
    print(f"  overlap d(n_eff)/d(n_core): {overlap:.4f}")
    print(f"  rise for pi, first-order formula: {linear:.2f} K")
    print(f"  rise for pi, direct mode solution: {direct:.2f} K")
print("checks complete")
```

It prints:

```
vacuum wavelength: 1550 nm
heated length: 200 micrometre
thermo-optic coefficient: 1.8e-04 1/K
required index change: 0.003875
temperature rise for pi, unit overlap: 21.528 K
phase shift per kelvin: 0.14593 rad/K
dark output found, cold index 3.5: 21.528 K
dark output found, cold index 3.0: 21.528 K
slab core index: 3.50, cladding index: 1.45
slab thickness: 50 nm
  effective index: 1.7416
  core fraction of |E|^2: 0.1726
  overlap d(n_eff)/d(n_core): 0.3469
  rise for pi, first-order formula: 62.06 K
  rise for pi, direct mode solution: 61.84 K
slab thickness: 220 nm
  effective index: 2.8721
  core fraction of |E|^2: 0.8127
  overlap d(n_eff)/d(n_core): 0.9904
  rise for pi, first-order formula: 21.74 K
  rise for pi, direct mode solution: 21.73 K
slab thickness: 2000 nm
  effective index: 3.4815
  core fraction of |E|^2: 0.9991
  overlap d(n_eff)/d(n_core): 1.0044
  rise for pi, first-order formula: 21.43 K
  rise for pi, direct mode solution: 21.43 K
checks complete
```
